**Frantz-Nodvik gain of a semiconductor optical amplifier**

The program tests $G=1/[1-(1-1/G_0)e^{-U_{in}/E_{sat}}]$, where $G_0$ is the gain before the pulse, $U_{in}$ the input energy accumulated up to a given retarded time, and $E_{sat}=\hbar\omega A/(\Gamma a)$ the saturation energy. Here $A$ is the active cross-section, $\Gamma$ the confinement factor and $a$ the differential gain. The reference is a laboratory-frame simulation that moves photon packets through cells of carriers and removes one pair per stimulated photon. Assertions cover the time-dependent gain for uniform and non-uniform initial carriers, the output energy, the energy balance, the final gain for a rectangular pulse, the half-gain energy, the extraction limit and the first-order recovery correction. The largest relative error of the gain within 40 ps of the pulse centre is $2.7\times10^{-5}$. For a 20 ps, 0.100 pJ pulse the gain falls from 90.0 to 35.3, and the ideal output energy is 5.43 pJ. Adding recovery, internal loss, gain compression, two-photon absorption and a logarithmic gain law at the same initial carrier density lowers that energy by 37 percent, with internal loss the largest single contribution.

## Numerical check

```python
"""Frantz-Nodvik gain of a semiconductor optical amplifier for short pulses.

Result under test:
    G(t) = 1 / (1 - (1 - 1/G0) * exp(-U_in(t)/E_sat)),
    E_sat = photon_energy * area / (confinement * differential_gain)
G0    : power gain just before the pulse
U_in  : input energy that has entered up to retarded time t
E_sat : saturation energy; area is the active-region cross-section
The reference is a laboratory-frame simulation that moves photon packets
through cells of carriers and removes one pair per stimulated photon.
Internal units: cm, s, J, W.
"""
import numpy as np
from scipy import constants as const

# Rough typical values for a bulk InGaAsP/InP amplifier
wavelength = 1550e-7
width, thickness, length = 2.0e-4, 0.2e-4, 500e-4
confinement = 0.3
differential_gain = 3e-16
density_transparent, density_initial = 1e18, 2e18
group_index = 3.6
carrier_lifetime = 500e-12
internal_loss = 10.0
compression_volume = 1e-17      # cm^3, multiplies photon density
two_photon_coefficient = 5e-8   # cm/W
linewidth_factor = 5.0
pulse_fwhm, pulse_energy = 20e-12, 0.1e-12

light_speed = const.c * 100
photon_energy = const.h * light_speed / wavelength
area = width * thickness
group_velocity = light_speed / group_index
modal_slope = confinement * differential_gain
gain_initial = modal_slope * (density_initial - density_transparent)
log_gain0 = gain_initial * length
G0 = np.exp(log_gain0)
E_sat = photon_energy * area / modal_slope
density_per_watt = confinement / (photon_energy * group_velocity * area)
compression = compression_volume * density_per_watt
two_photon = two_photon_coefficient * confinement / area

cells = 200
dz = length / cells
dt = dz / group_velocity
half_window = 50e-12
steps = int(round(2 * half_window / dt))
time = (np.arange(steps) + 0.5) * dt - 0.5 * steps * dt


def linear_gain(density):
    return modal_slope * (density - density_transparent)


def logarithmic_gain(density):
    """Same value and slope as the linear law at the initial density."""
    return gain_initial + (modal_slope * density_initial
                           * np.log(density / density_initial))


def simulate(power_in, start=density_initial, law=linear_gain,
             lifetime=np.inf, loss=0.0, compress=0.0, tpa=0.0):
    """Return output power (aligned with input packets) and final carriers."""
    start = np.ones(cells) * start
    density = start.copy()
    power = np.zeros(cells + 1)
    leaving = np.zeros(steps + cells - 1)

    def cross_cell(carriers, entering):
        gain = law(carriers) / (1 + compress * entering)
        net = gain - loss - tpa * entering
        middle = entering * np.exp(0.5 * net * dz)
        pairs_removed = gain * middle * dt / (photon_energy * area)
        return entering * np.exp(net * dz), pairs_removed

    for n in range(steps + cells - 1):
        power[0] = power_in[n] if n < steps else 0.0
        entering = power[:-1].copy()
        _, removed = cross_cell(density, entering)
        halfway = (density - 0.5 * removed
                   + 0.5 * dt * (start - density) / lifetime)
        emerging, removed = cross_cell(halfway, entering)
        density = density - removed + dt * (start - halfway) / lifetime
        power[1:] = emerging
        leaving[n] = power[-1]
    return leaving[cells - 1:], density


def energy(power):
    return np.sum(power) * dt


def running_energy(power):
    """Energy up to the middle of each packet."""
    return (np.cumsum(power) - 0.5 * power) * dt


def scaled(shape, total):
    return shape * total / energy(shape)


def gain_formula(u_in):
    return 1 / (1 - (1 - 1 / G0) * np.exp(-u_in / E_sat))


def output_energy_formula(u_in):
    return E_sat * np.log(1 + G0 * np.expm1(u_in / E_sat))


def final_gain(density):
    return np.exp(np.sum(linear_gain(density)) * dz)


def full_width(power):
    return np.count_nonzero(power >= 0.5 * power.max()) * dt


gaussian = np.exp(-4 * np.log(2) * (time / pulse_fwhm) ** 2)
power_in = scaled(gaussian, pulse_energy)
u_in = running_energy(power_in)
gain_theory = gain_formula(u_in)
power_theory = power_in * gain_theory
U_out = output_energy_formula(pulse_energy)

# Time-dependent gain, uniform initial carriers
power_sim, density_sim = simulate(power_in)
central = np.abs(time) < 40e-12
error_uniform = np.max(np.abs(power_sim / power_theory - 1)[central])
assert error_uniform < 1e-3

# Same integrated gain, strongly non-uniform and partly absorbing
position = (np.arange(cells) + 0.5) / cells
profile = density_initial * (1 + 0.6 * (2 * position - 1))
assert profile.min() < density_transparent
power_profile, _ = simulate(power_in, start=profile)
error_profile = np.max(np.abs(power_profile / power_theory - 1)[central])
assert error_profile < 1e-3

# Output energy, gain from output energy, and energy balance
assert abs(energy(power_sim) / U_out - 1) < 1e-3
gain_from_output = 1 + (G0 - 1) * np.exp(-running_energy(power_sim) / E_sat)
assert np.max(np.abs(gain_from_output * power_in / power_sim - 1)[central]) < 1e-3
balance = E_sat * (log_gain0 - np.log(final_gain(density_sim)))
assert abs((energy(power_sim) - pulse_energy) / balance - 1) < 1e-3

# Only the energy matters for the final gain, not the pulse shape
rectangle = scaled((np.abs(time) < 15e-12).astype(float), pulse_energy)
_, density_rectangle = simulate(rectangle)
G_final = gain_formula(pulse_energy)
assert abs(final_gain(density_rectangle) / G_final - 1) < 1e-3

# Energy that halves the gain
U_half = E_sat * np.log((G0 - 1) / (G0 - 2))
_, density_half = simulate(scaled(gaussian, U_half))
assert abs(final_gain(density_half) / (0.5 * G0) - 1) < 1e-3

# A very strong pulse extracts E_sat * ln(G0) and leaves transparency
strong = scaled(gaussian, 8 * E_sat)
strong_out, density_strong = simulate(strong)
extracted = energy(strong_out) - energy(strong)
assert abs(extracted / (E_sat * log_gain0) - 1) < 2e-3
assert abs(final_gain(density_strong) - 1) < 2e-3


def recovery_correction(at_time, lifetime):
    """First-order change of ln(gain) caused by carrier recovery."""
    last = np.argmin(np.abs(time - at_time))
    u_out = output_energy_formula(u_in)
    integrand = ((log_gain0 - np.log(gain_theory)) / lifetime
                 * np.exp(-(u_out[last] - u_out) / E_sat))
    return (np.sum(integrand[:last]) + 0.5 * integrand[last]) * dt, last


# Long lifetime makes the first-order term dominate
slow_lifetime = 10 * carrier_lifetime
predicted, index = recovery_correction(20e-12, slow_lifetime)
power_slow, _ = simulate(power_in, lifetime=slow_lifetime)
observed = np.log(power_slow[index] / power_sim[index])
assert predicted > 0 and abs(observed / predicted - 1) < 0.02

# Neglected effects, each with the example's own numbers
effects = {
    "carrier recovery": dict(lifetime=carrier_lifetime),
    "internal loss, same carriers": dict(loss=internal_loss),
    "internal loss, same net G0": dict(
        loss=internal_loss,
        start=density_initial + internal_loss / modal_slope),
    "gain compression": dict(compress=compression),
    "two-photon absorption": dict(tpa=two_photon),
    "logarithmic gain law": dict(law=logarithmic_gain),
    "all together, same carriers": dict(
        lifetime=carrier_lifetime, loss=internal_loss,
        compress=compression, tpa=two_photon, law=logarithmic_gain),
}
effect_outputs = {name: simulate(power_in, **options)[0]
                  for name, options in effects.items()}


def rms_spectral_width(power, log_gain):
    """Rms width in nm, with the carrier-induced phase included."""
    field = np.sqrt(power) * np.exp(-0.5j * linewidth_factor * log_gain)
    spectrum = np.abs(np.fft.fft(field)) ** 2
    frequency = np.fft.fftfreq(steps, dt)
    mean = np.sum(frequency * spectrum) / np.sum(spectrum)
    variance = np.sum((frequency - mean) ** 2 * spectrum) / np.sum(spectrum)
    return np.sqrt(variance) * wavelength ** 2 / light_speed * 1e7


def decibel(ratio):
    return 10 * np.log10(ratio)


current = const.e * density_initial * area * length / carrier_lifetime
print(f"wavelength {wavelength*1e7:.0f} nm, photon energy {photon_energy/const.e:.4f} eV")
print(f"active width {width*1e4:.1f} um, thickness {thickness*1e4:.1f} um, length {length*1e4:.0f} um")
print(f"confinement {confinement:.1f}, differential gain {differential_gain:.1e} cm2")
print(f"carriers: transparency {density_transparent:.1e}, initial {density_initial:.1e} cm^-3")
print(f"group index {group_index:.1f}, transit time {length/group_velocity*1e12:.2f} ps")
print(f"carrier lifetime {carrier_lifetime*1e12:.0f} ps, pump current {current*1e3:.0f} mA")
print(f"initial modal gain {gain_initial:.1f} cm^-1, h0 = {log_gain0:.3f}")
print(f"initial gain G0 = {G0:.2f} = {decibel(G0):.2f} dB")
print(f"saturation energy {E_sat*1e12:.3f} pJ = {E_sat*1e7:.3e} erg")
print(f"input pulse: FWHM {pulse_fwhm*1e12:.0f} ps, energy {pulse_energy*1e12:.3f} pJ")
print(f"U_in/E_sat for whole pulse {pulse_energy/E_sat:.5f}")
print("time (ps) | U_in (pJ) | G | G (dB)")
for t in (-20e-12, -10e-12, 0.0, 10e-12, 20e-12):
    u = np.interp(t, time, u_in)
    g = gain_formula(u)
    print(f"  {t*1e12:6.1f} | {u*1e12:.5f} | {g:.2f} | {decibel(g):.2f}")
print(f"gain after pulse {G_final:.2f} = {decibel(G_final):.2f} dB")
print(f"output energy {U_out*1e12:.3f} pJ = {U_out*1e7:.3e} erg")
print(f"energy gain U_out/U_in {U_out/pulse_energy:.2f} = {decibel(U_out/pulse_energy):.2f} dB")
print(f"extractable energy E_sat ln G0 = {E_sat*log_gain0*1e12:.2f} pJ")
print(f"input energy that halves the gain {U_half*1e12:.4f} pJ; E_sat/G0 = {E_sat/G0*1e12:.4f} pJ")
print(f"peak power in {power_in.max()*1e3:.2f} mW, out {power_theory.max()*1e3:.1f} mW")
print(f"output peak at {time[np.argmax(power_theory)]*1e12:.1f} ps, output FWHM {full_width(power_theory)*1e12:.1f} ps")
print(f"largest relative error of G, uniform carriers {error_uniform:.1e}")
print(f"largest relative error of G, non-uniform carriers {error_profile:.1e}")
print(f"non-uniform carriers from {profile.min():.2e} to {profile.max():.2e} cm^-3")
print(f"strong pulse of {energy(strong)/E_sat:.0f} E_sat extracts {extracted*1e12:.2f} pJ")
print(f"recovery test, lifetime {slow_lifetime*1e12:.0f} ps, at 20 ps:")
print(f"  change of ln G predicted {predicted:.5f}, simulated {observed:.5f}")
actual, _ = recovery_correction(20e-12, carrier_lifetime)
recovered = np.log(effect_outputs["carrier recovery"][index] / power_sim[index])
print(f"recovery, lifetime {carrier_lifetime*1e12:.0f} ps, at 20 ps:")
print(f"  change of ln G predicted {actual:.4f}, simulated {recovered:.4f}")
print(f"rough loss {internal_loss:.0f} cm^-1, compression volume {compression_volume:.0e} cm3")
print(f"rough two-photon coefficient {two_photon_coefficient*1e9:.0f} cm/GW")
print(f"compression term at output peak {compression*power_theory.max():.3f}")
print("neglected effect: output energy (pJ), change from ideal")
for name, output in effect_outputs.items():
    value = energy(output)
    print(f"  {name}: {value*1e12:.3f}, {100*(value/energy(power_sim)-1):+.1f} %")
print(f"rms spectral width in {rms_spectral_width(power_in, 0*time):.3f} nm")
print(f"rms spectral width out {rms_spectral_width(power_theory, np.log(gain_theory)):.3f} nm (linewidth factor {linewidth_factor:.0f})")
print("all tests passed")
```

Running it gives:

```
wavelength 1550 nm, photon energy 0.7999 eV
active width 2.0 um, thickness 0.2 um, length 500 um
confinement 0.3, differential gain 3.0e-16 cm2
carriers: transparency 1.0e+18, initial 2.0e+18 cm^-3
group index 3.6, transit time 6.00 ps
carrier lifetime 500 ps, pump current 128 mA
initial modal gain 90.0 cm^-1, h0 = 4.500
initial gain G0 = 90.02 = 19.54 dB
saturation energy 5.696 pJ = 5.696e-05 erg
input pulse: FWHM 20 ps, energy 0.100 pJ
U_in/E_sat for whole pulse 0.01756
time (ps) | U_in (pJ) | G | G (dB)
   -20.0 | 0.00093 | 88.73 | 19.48
   -10.0 | 0.01195 | 75.86 | 18.80
     0.0 | 0.05000 | 50.63 | 17.04
    10.0 | 0.08805 | 38.05 | 15.80
    20.0 | 0.09907 | 35.51 | 15.50
gain after pulse 35.31 = 15.48 dB
output energy 5.430 pJ = 5.430e-05 erg
energy gain U_out/U_in 54.30 = 17.35 dB
extractable energy E_sat ln G0 = 25.63 pJ
input energy that halves the gain 0.0643 pJ; E_sat/G0 = 0.0633 pJ
peak power in 4.70 mW, out 254.1 mW
output peak at -3.2 ps, output FWHM 20.1 ps
largest relative error of G, uniform carriers 8.4e-06
largest relative error of G, non-uniform carriers 2.7e-05
non-uniform carriers from 8.06e+17 to 3.19e+18 cm^-3
strong pulse of 8 E_sat extracts 25.63 pJ
recovery test, lifetime 5000 ps, at 20 ps:
  change of ln G predicted 0.00350, simulated 0.00349
recovery, lifetime 500 ps, at 20 ps:
  change of ln G predicted 0.0350, simulated 0.0342
rough loss 10 cm^-1, compression volume 1e-17 cm3
rough two-photon coefficient 50 cm/GW
compression term at output peak 0.179
neglected effect: output energy (pJ), change from ideal
  carrier recovery: 5.470, +0.7 %
  internal loss, same carriers: 3.713, -31.6 %
  internal loss, same net G0: 5.190, -4.4 %
  gain compression: 5.055, -6.9 %
  two-photon absorption: 5.389, -0.8 %
  logarithmic gain law: 5.291, -2.6 %
  all together, same carriers: 3.442, -36.6 %
rms spectral width in 0.075 nm
rms spectral width out 0.085 nm (linewidth factor 5)
all tests passed
```
